**Energy loss of thermal carriers to phonons of one energy**

The program tests the loss per carrier \(P=\omega A(T_e)(N_L+1)[e^{-\omega/T_e}-e^{-\omega/T_L}]\), in atomic units with \(k_B=1\). Here \(\omega\) is the phonon energy, \(T_e\) and \(T_L\) are the carrier and lattice temperatures, \(N_L\) is the equilibrium phonon occupation, and \(A\) is the thermal mean absorption rate per unit occupation. For polar coupling it integrates emission and absorption separately over energy and angle, and asserts agreement with the closed formula at five carrier temperatures. An explicit sum over final momenta tests the golden-rule rate at one energy, and a finite difference tests the relaxation time. Further assertions cover constant coupling in three kinds of band, Fermi-Dirac carriers, and a raised phonon occupation. The output shows that \(A\) is independent of \(T_e\) for the two-dimensional parabolic band with constant coupling, but varies in the other cases. It also shows that a mixture of two Maxwellians gains energy where the formula, used with the mean kinetic temperature, predicts none.

## Numerical check

```python
"""Energy loss of thermal carriers to phonons of one energy omega.

Result under test, per carrier, in atomic units with kB = 1:
  P = omega * A(Te) * (N_L + 1) * (exp(-omega/Te) - exp(-omega/TL))
Te, TL : carrier and lattice temperatures, as energies
N_L    : Bose occupation at TL
A(Te)  : thermal mean absorption rate per unit phonon occupation
Polar coupling: |M_q|^2 = 2 pi omega kappa / (V q^2),
kappa = 1/eps_inf - 1/eps_0, alpha = kappa sqrt(m/(2 omega)).
The reference power integrates emission and absorption separately.
"""
import numpy as np
from scipy.constants import physical_constants, e as charge
from scipy.optimize import brentq
from scipy.special import kve

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10
PS = physical_constants["atomic unit of time"][0] * 1e12
KB = physical_constants["Boltzmann constant in eV/K"][0]

omega_eV, lattice_eV = 0.036, 0.025
mass, eps_inf, eps_0 = 0.07, 11.0, 13.0
omega, TL = omega_eV / HARTREE, lattice_eV / HARTREE
kappa = 1 / eps_inf - 1 / eps_0
alpha = kappa * np.sqrt(mass / (2 * omega))
POWER = HARTREE / PS   # atomic unit of power in eV/ps


def gauss(n, upper):
    x, w = np.polynomial.legendre.leggauss(n)
    return upper * (x + 1) / 2, upper * w / 2


ANGLE_T, ANGLE_W = gauss(120, 1.0)


def bose(T):
    return 1 / np.expm1(omega / T)


def maxwell(T):
    return lambda E: np.exp(-E / T)


def polar_kernel(E, E_final):
    """Golden-rule rate per phonon factor, integrated over angle."""
    k = np.sqrt(2 * mass * E)[:, None]
    kf = np.sqrt(2 * mass * E_final)[:, None]
    # 1 - cos(theta) = 2 t^4 resolves the forward peak
    q2 = (k - kf)**2 + 4 * k * kf * ANGLE_T**4
    angular = np.sum(ANGLE_W * 8 * ANGLE_T**3 / q2, axis=1)
    return mass * kf[:, 0] * omega * kappa * angular


def loss(occ, N, T_max, dos=np.sqrt, kernel=polar_kernel, block=0):
    """Power per carrier; block=1 includes Pauli blocking."""
    y, w = gauss(240, np.sqrt(40 * T_max))
    w = 2 * y * w
    E = y**2
    up = E + omega
    number = np.sum(w * dos(E) * occ(E))
    absorb = np.sum(w * dos(E) * occ(E) * (1 - block * occ(up))
                    * kernel(E, up))
    # carriers able to emit start at up and finish at E
    emit = np.sum(w * dos(up) * occ(up) * (1 - block * occ(E))
                  * kernel(up, E))
    return omega * ((N + 1) * emit - N * absorb) / number


def mean_rate(T):
    x = omega / T
    return 2 * alpha * omega * np.sqrt(x / np.pi) * kve(0, x / 2)


def factor(T, T_lat):
    return np.exp(-omega / T) - np.exp(-omega / T_lat)


def formula(T, T_lat):
    return omega * mean_rate(T) * (bose(T_lat) + 1) * factor(T, T_lat)


print(f"phonon energy = {omega_eV:.3f} eV")
print(f"lattice kB*TL = {lattice_eV:.3f} eV = {lattice_eV/KB:.1f} K")
print(f"mass = {mass:.2f} m_e; eps_inf = {eps_inf:.1f}; "
      f"eps_0 = {eps_0:.1f}")
print(f"kappa = {kappa:.6f}; alpha = {alpha:.5f} (dimensionless)")
print(f"x_L = {omega/TL:.4f}; N_L = {bose(TL):.5f}; "
      f"exp(-x_L) = {np.exp(-omega/TL):.5f}")

# Explicit final-momentum sum with a narrow Gaussian for energy conservation.
step = 0.05 * np.sqrt(mass * omega)
axis = (np.arange(120) - 59.5) * step
kx, ky, kz = axis[:, None, None], axis[None, :, None], axis[None, None, :]
k_start = np.sqrt(2 * mass * omega)   # initial energy omega
E_grid = (kx**2 + ky**2 + kz**2) / (2 * mass)
q2_grid = (kx - k_start)**2 + ky**2 + kz**2
width = 0.1 * omega
delta = np.exp(-((E_grid - 2 * omega) / width)**2 / 2)
delta /= width * np.sqrt(2 * np.pi)
rate_sum = (2 * np.pi * (step / (2 * np.pi))**3
            * np.sum(2 * np.pi * omega * kappa / q2_grid * delta))
rate_closed = 2 * alpha * omega * np.arcsinh(1.0)
# Finite Gaussian width shifts the rate by roughly a quarter percent.
assert abs(rate_sum / rate_closed - 1) < 0.006
print(f"R(E=omega), momentum sum = {rate_sum/PS:.4f} 1/ps")
print(f"R(E=omega), closed form = {rate_closed/PS:.4f} 1/ps")

energies = np.array([0.01, 0.5, 1.0, 4.0, 20.0]) * omega
rates = 2 * alpha * omega * np.sqrt(omega / energies) \
    * np.arcsinh(np.sqrt(energies / omega))
assert np.allclose(polar_kernel(energies, energies + omega), rates, rtol=1e-8)

print("Te in eV; factor dimensionless; A in 1/ps; powers in eV/ps")
for T_eV in (0.020, 0.025, 0.030, 0.050, 0.100):
    T = T_eV / HARTREE
    direct = loss(maxwell(T), bose(TL), T)
    closed = formula(T, TL)
    scale = omega * mean_rate(T)
    assert abs(direct - closed) < 1e-8 * scale
    shown = [0.0 if abs(p) < 1e-9 * scale else p * POWER
             for p in (direct, closed)]
    print(f"Te={T_eV:.3f} factor={factor(T, TL):.5f} "
          f"A={mean_rate(T)/PS:.4f} P_direct={shown[0]:.6f} "
          f"P_formula={shown[1]:.6f}")

T_hot = 0.050 / HARTREE
P_hot = loss(maxwell(T_hot), bose(TL), T_hot)
print(f"main case kB*Te = 0.050 eV = {0.050/KB:.1f} K")
print(f"main power = {P_hot*POWER:.6f} eV/ps = "
      f"{P_hot*POWER*charge/1e-12:.4e} W per carrier")

# Small temperature difference: finite difference of the direct power.
dT = 1e-3 * TL
slope = (loss(maxwell(TL + dT), bose(TL), TL)
         - loss(maxwell(TL - dT), bose(TL), TL)) / (2 * dT)
tau_direct = 1.5 / slope
tau_closed = 1.5 / ((omega / TL)**2 * bose(TL) * mean_rate(TL))
assert abs(tau_direct / tau_closed - 1) < 1e-4
print(f"relaxation time, direct = {tau_direct*PS:.5f} ps")
print(f"relaxation time, formula = {tau_closed*PS:.5f} ps")

# Constant matrix elements: final density of states supplies the kernel.
print("A/Gamma for constant coupling (dimensionless)")
bands = {
    "2D parabolic": (lambda E: np.ones_like(E), lambda x: 1.0),
    "3D parabolic": (np.sqrt, lambda x: np.sqrt(x / np.pi) * kve(1, x / 2)),
    "2D linear": (lambda E: E, lambda x: 1 + 2 / x),
}
for name, (dos, average) in bands.items():
    values = []
    for T_eV in (0.030, 0.050, 0.100):
        T = T_eV / HARTREE
        P = loss(maxwell(T), bose(TL), T, dos,
                 lambda E, Ef: dos(Ef) / dos(np.array([omega]))[0])
        A = P / (omega * (bose(TL) + 1) * factor(T, TL))
        assert abs(A / average(omega / T) - 1) < 1e-8
        values.append(A)
    print(f"{name}: Te=0.030,0.050,0.100 eV -> "
          + ", ".join(f"{v:.5f}" for v in values))

# Fermi-Dirac carriers: the temperature factor survives, A gains blocking.
y_n, w_n = gauss(240, np.sqrt(40 * T_hot))


def fermi(mu):
    return lambda E: 1 / (np.exp((E - mu) / T_hot) + 1)


def density(mu):
    integral = np.sum(w_n * 2 * y_n**2 * fermi(mu)(y_n**2))
    return np.sqrt(2) * mass**1.5 / np.pi**2 * integral


Nc = 2 * (mass * T_hot / (2 * np.pi))**1.5
print(f"band density scale Nc at Te=0.050 eV = {Nc/BOHR**3:.4e} A^-3")
ratios = []
for n_A in (1e-8, 1e-6):
    mu = brentq(lambda m: density(m) - n_A * BOHR**3,
                -30 * T_hot, 10 * T_hot)
    blocked = []
    for T_lat in (TL, 2.8 * TL):
        P = loss(fermi(mu), bose(T_lat), T_hot, block=1)
        blocked.append(P / (omega * (bose(T_lat) + 1)
                            * factor(T_hot, T_lat)))
    assert abs(blocked[0] / blocked[1] - 1) < 1e-8
    ratios.append(blocked[0] / mean_rate(T_hot))
    print(f"n = {n_A:.1e} A^-3: n/Nc = {n_A*BOHR**3/Nc:.5f}, "
          f"A_blocked/A = {ratios[-1]:.5f}")
assert abs(ratios[0] - 1) < 0.02 and ratios[1] < 0.95

# Phonon occupation raised above the lattice equilibrium value.
N_raised = 0.6
P_raised = loss(maxwell(T_hot), N_raised, T_hot)
P_bracket = omega * mean_rate(T_hot) * (
    (N_raised + 1) * np.exp(-omega / T_hot) - N_raised)
assert abs(P_raised / P_bracket - 1) < 1e-8 and P_raised < P_hot
assert abs(loss(maxwell(T_hot), bose(T_hot), T_hot)) < 1e-8 * P_hot
print(f"phonon occupation {N_raised:.2f}, Te=0.050 eV: "
      f"P = {P_raised*POWER:.6f} eV/ps")
print(f"occupation that stops cooling at Te=0.050 eV = {bose(T_hot):.5f}")

# Equal numbers at two temperatures; lattice at their mean temperature.
T1, T2 = 0.025 / HARTREE, 0.075 / HARTREE
T_mean = (T1 + T2) / 2


def mixture(E):
    return np.exp(-E / T1) / T1**1.5 + np.exp(-E / T2) / T2**1.5


energy_mean = (np.sum(w_n * 2 * y_n**4 * mixture(y_n**2))
               / np.sum(w_n * 2 * y_n**2 * mixture(y_n**2)))
# The cutoff of this grid lies at 26.7 T2, with negligible lost weight.
assert abs(energy_mean / (1.5 * T_mean) - 1) < 1e-7
P_mix = loss(mixture, bose(T_mean), T2)
P_cold = loss(maxwell(T1), bose(T_mean), T1)
assert abs(P_mix) > 0.1 * abs(P_cold)
print(f"mixture temperatures = {T1*HARTREE:.3f}, {T2*HARTREE:.3f} eV; "
      f"lattice = {T_mean*HARTREE:.3f} eV")
print(f"mixture power = {P_mix*POWER:.6f} eV/ps; "
      f"one-temperature formula = {formula(T_mean, T_mean)*POWER:.6f} eV/ps")

print("checks complete")
```

It prints:

```
phonon energy = 0.036 eV
lattice kB*TL = 0.025 eV = 290.1 K
mass = 0.07 m_e; eps_inf = 11.0; eps_0 = 13.0
kappa = 0.013986; alpha = 0.07194 (dimensionless)
x_L = 1.4400; N_L = 0.31049; exp(-x_L) = 0.23693
R(E=omega), momentum sum = 6.9532 1/ps
R(E=omega), closed form = 6.9355 1/ps
Te in eV; factor dimensionless; A in 1/ps; powers in eV/ps
Te=0.020 factor=-0.07163 A=7.1307 P_direct=-0.024097 P_formula=-0.024097
Te=0.025 factor=0.00000 A=7.0041 P_direct=0.000000 P_formula=0.000000
Te=0.030 factor=0.06427 A=6.8901 P_direct=0.020890 P_formula=0.020890
Te=0.050 factor=0.24982 A=6.5201 P_direct=0.076847 P_formula=0.076847
Te=0.100 factor=0.46075 A=5.9117 P_direct=0.128502 P_formula=0.128502
main case kB*Te = 0.050 eV = 580.2 K
main power = 0.076847 eV/ps = 1.2312e-08 W per carrier
relaxation time, direct = 0.33263 ps
relaxation time, formula = 0.33263 ps
A/Gamma for constant coupling (dimensionless)
2D parabolic: Te=0.030,0.050,0.100 eV -> 1.00000, 1.00000, 1.00000
3D parabolic: Te=0.030,0.050,0.100 eV -> 1.46717, 1.69898, 2.16606
2D linear: Te=0.030,0.050,0.100 eV -> 2.66667, 3.77778, 6.55556
band density scale Nc at Te=0.050 eV = 1.2501e-06 A^-3
n = 1.0e-08 A^-3: n/Nc = 0.00800, A_blocked/A = 0.99831
n = 1.0e-06 A^-3: n/Nc = 0.79996, A_blocked/A = 0.84765
phonon occupation 0.60, Te=0.050 eV: P = 0.041970 eV/ps
occupation that stops cooling at Te=0.050 eV = 0.94838
mixture temperatures = 0.025, 0.075 eV; lattice = 0.050 eV
mixture power = -0.032763 eV/ps; one-temperature formula = 0.000000 eV/ps
checks complete
```
